Dear colleague,

Number the six Fe$^{3+}$ ions of your hexagonal ring 1 to 6 in order, and give each an assumed spin $s$ with $2s=5$. Two orders of coupling them to the same total spin $S$ overlap in a $15j$ symbol, up to a sign and factors $\sqrt{2j+1}$. Its 15 labels are the six spins, $S$, and four intermediate spins in each order. There are five irreducible kinds of this symbol. I derive that count, and the cost of reducing a symbol to $6j$ symbols, in two ways.

\section*{Conventions and statement}

A $3nj$ symbol is a contraction of $2n$ Wigner $3jm$ symbols. Each $3jm$ symbol is a node, and each of the $3n$ summed pairs of projections is a line. The graph is connected and every node has three lines. A sign $\pm$ below means $-1$ to an integer combination of the labels. The two-node graph then has the value $\pm1$.

A cut is non-trivial if each side has at least two nodes. By rotational invariance, a part attached by three lines is a multiple of one $3jm$ symbol, a part attached by two lines forces their labels to be equal, and a part attached by one line requires label zero there. In each case the symbol reduces to smaller ones. A symbol is called irreducible if its graph has no cut of fewer than three lines and no non-trivial cut of three lines.

\textbf{Result.} For $n=2,3,4,5$ there are $1,1,2,5$ irreducible graphs. The fifth $15j$ graph is the Petersen graph, with 120 symmetries. Removing a cycle of length $g\ge3$ takes $g-3$ sums and lowers $n$ by one. A full reduction by such removals with $\sigma$ sums has $n-1+\sigma$ factors $6j$.

I call a cycle of four lines a square. The five ten-node graphs are:
\begin{itemize}
\item $M$: a decagon with its five diameters.
\item $R$: the pentagonal prism.
\item $L$: a ladder with rails $p_1p_2p_3$ and $q_1q_2q_3$ and rungs $p_kq_k$, plus a square with corners $P_1P_3Q_1Q_3$ in cyclic order, each corner joined to its lower-case partner.
\item $X$: squares $x_1x_2x_3x_4$ and $y_1y_2y_3y_4$, lines $x_1y_1$ and $x_3y_3$, a node $c$ joined to $x_2,y_2$, a node $d$ joined to $x_4,y_4$, and the line $cd$.
\item $P$: the Petersen graph, with no cycle shorter than five.
\end{itemize}
They have 5, 5, 3, 2 and 0 squares. $M$ has no odd cycle and $R$ has pentagons, so no two of the five are equivalent.

The description of $P$ fixes it. Start from a node and its three neighbours. The six other nodes have two lines each among themselves and contain no triangle, so they form a hexagon. Two of them that share a neighbour must be opposite on it, or a shorter cycle would appear. The starting node can be chosen in 10 ways, its neighbours ordered in 6, and the hexagon then labelled in 2. Each choice gives a symmetry, so there are $10\cdot6\cdot2=120$.

\section*{First derivation: building and cutting graphs}

\textbf{Classification.} An insertion places a node $a$ on one line and a node $b$ on another that shares no node with it, and joins $a$ to $b$. The theorem of Fontet and Wormald says that every irreducible graph with at least four nodes arises by insertions from the tetrahedron or the cube, through irreducible graphs.

Conversely, an insertion keeps a graph irreducible. Suppose the new graph had a forbidden cut. Deleting $ab$ and smoothing out $a$ and $b$ cannot enlarge it, so one side has at most one old node $u$. That side is then $\{a,b\}$, $\{u,a\}$, $\{u,b\}$ or $\{u,a,b\}$. The two-node sides are cut by at least four lines. The last is cut by at least five, because $u$ cannot lie on both chosen lines.

The tetrahedron has one kind of non-adjacent pair, its opposite edges. Insertion gives the hexagon with three diameters, the $9j$ graph. There all non-adjacent pairs are equivalent, and insertion on opposite sides gives the octagon with four diameters. With the cube this makes two $12j$ graphs, having 4 and 6 squares.

For ten nodes, number the octagon 0 to 7, with diameters joining $k$ to $k+4$. Up to symmetry its non-adjacent pairs are side 01 with side 23, 34 or 45, side 01 with diameter 26, and diameter 04 with diameter 15 or 26. The cube has three kinds: parallel edges of one face, diametrically opposite parallel edges, and skew edges. The nine insertions give the following.

Sides 01 and 45 give $M$. Parallel edges of one face give $R$. Diameters 04 and 26 break all four squares of the octagon and create no short cycle, which gives $P$.

Side 01 with diameter 26 gives $X$, with squares $(3,4,0,7)$ and $(2,1,a,b)$, $c=5$ and $d=6$. Opposite cube edges also give $X$: the two squares are the faces perpendicular to those edges, and $a,b$ play the parts of $c,d$.

The other four insertions give $L$. With cube corners written as coordinates, their ladders and squares are

\begin{center}
\begin{tabular}{lll}
lines used & rungs $p_kq_k$ & square, in cyclic order\\
01, 23 & $ab$; 1,2; 5,6 & 3, 4, 0, 7\\
01, 34 & 1,5; 2,6; 3,7 & $a$, 0, 4, $b$\\
04, 15 & 0,1; $ab$; 4,5 & 2, 3, 7, 6\\
000--001, 010--110 & 001,011; 101,111; 100,110 & $a$, 000, 010, $b$
\end{tabular}
\end{center}

In each row the two ends of an outer rung are joined to opposite corners of the square, which is the defining property of $L$. The count for ten nodes is therefore five.

\textbf{Cost.} For four fixed lines $a,b,c,d$, the pairs of nodes joined by one internal line form a basis of the invariants. Changing the basis replaces nodes $(a\,b\,y)$ and $(y\,c\,d)$ by $(a\,c\,x)$ and $(x\,b\,d)$:
\begin{equation}
G_y=\sum_x\pm(2x+1)
\left\{\begin{array}{ccc}a&b&y\\ d&c&x\end{array}\right\}G_x .
\label{flip}
\end{equation}
Let $y,b,d$ lie on a cycle and let $a,c$ leave it. The cycle then passes through $(x\,b\,d)$ alone and is one line shorter. After $g-3$ such steps it is a triangle. A triangle with outer lines $a,b,c$ and opposite inner lines $p,q,r$ is replaced by one node:
\begin{equation}
G=\pm\left\{\begin{array}{ccc}a&b&c\\ p&q&r\end{array}\right\}G' .
\label{tri}
\end{equation}
The cycle has cost $g-3$ sums and $g-2$ factors $6j$, and two nodes are gone. From $2n$ nodes down to two there are $n-1$ removals, with cycle lengths $g_i$, so that
\begin{equation}
\sigma=\sum_{i=1}^{n-1}(g_i-3),\qquad
N_{6j}=\sum_{i=1}^{n-1}(g_i-2)=n-1+\sigma .
\label{count}
\end{equation}

For the $9j$ graph, a square and then a triangle give one sum and three factors. For four of your ions, with intermediate spins $a,b,c,d$ and total $J$,
\begin{eqnarray}
\lefteqn{\langle(12)a\,(34)b;J|(13)c\,(24)d;J\rangle}\nonumber\\
&=&-\sqrt{(2a+1)(2b+1)(2c+1)(2d+1)}\;\sum_x(2x+1)\nonumber\\
&&\times
\left\{\begin{array}{ccc}s&s&c\\ d&J&x\end{array}\right\}
\left\{\begin{array}{ccc}s&s&d\\ s&x&b\end{array}\right\}
\left\{\begin{array}{ccc}a&b&J\\ x&s&s\end{array}\right\}.
\label{nine}
\end{eqnarray}
The minus sign is $(-1)^{2x}$ for half-odd $x$. With $a=c=5$, $b=d=4$ and $J=8$ the overlap is 0.500.

For the Petersen graph, take a pentagon $(0,1,2,3,4)$ whose outer lines end on $0',\dots,4'$, with $k'$ joined to $(k+2)'$ modulo five. Two sums and three factors turn the pentagon into a chain $u,v,w$, where $u$ carries $0',1'$, $v$ carries $2'$, and $w$ carries $3',4'$. The remaining graph is the octagon $u\,v\,w\,3'\,0'\,2'\,4'\,1'$ with its diameters. Changing one diameter by (\ref{flip}) creates a triangle, and removing it creates the next. Three triangles lead to two nodes. In all there are three sums and seven factors, as (\ref{count}) requires.

\section*{Second derivation: weighing graphs and changing coupling orders}

\textbf{Classification.} Here I count graphs with weight $1/|{\rm Aut}|$ and show that the known graphs use up the total weight. Take the formal density
\begin{equation}
p(\phi)\propto\exp\left(b\phi-\frac{c\phi^2}{2}+\frac{x\phi^3}{6}\right),
\end{equation}
expanded in $x$ about a unit Gaussian. By Wick's theorem its moments are sums over graphs with three-line nodes of weight $x$. Choose $b(x)$ and $c(x)$ so that $\langle\phi\rangle=0$ and $\langle\phi^2\rangle=1$. All one-leg insertions then sum to zero, and each line with all its insertions has value one. Hence $v(x)=\langle\phi^3\rangle$ counts the three-leg graphs that have no cut of fewer than three lines once their legs meet in an extra node.

The integral of the derivative of $\phi^kp$ vanishes. For $k=0,1,2$ this gives
\begin{equation}
b=-\frac{x}{2},\qquad c=1+\frac{xv}{2},\qquad
\langle\phi^4\rangle=\frac{2v}{x}+v^2+1 .
\end{equation}
Since $\langle\phi\rangle$ stays zero as $x$ changes,
\begin{equation}
b'-\frac{c'v}{2}+\frac{\langle\phi^4\rangle}{6}=0 .
\end{equation}
Inserting $b'$, $c'$ and $\langle\phi^4\rangle$ gives
\begin{equation}
4v=4x+xv^2+3x^2v\,v' .
\label{ode}
\end{equation}

Next I remove the non-trivial three-line cuts. In these graphs two such cuts never cross. The number of lines in a cut has the parity of the number of nodes on one side, so both sides of a three-line cut are odd. If two cuts crossed, two opposite corners of the four would have even node numbers and would each be cut by at least four lines. But opposite corners together have at most $3+3$ lines.

The largest parts cut off from the extra node are therefore disjoint. Shrinking each to one node leaves a unique irreducible graph. Let $w_n$ be the total weight of irreducible graphs with $2n$ nodes. Marking a node and ordering its three lines is the operation $6\,d/dv$, so
\begin{equation}
v=x+f(v),\qquad f(v)=6\,\frac{d}{dv}\sum_{n\ge2}w_nv^{2n}.
\end{equation}
With $x=v-f$ and $v'=1/(1-f')$, where $f'=df/dv$, equation (\ref{ode}) becomes
\begin{equation}
4f(1-f')=v^2(v-f)(1-f')+3v(v-f)^2 .
\end{equation}
Solving power by power gives
\begin{equation}
f=v^3+\frac{v^5}{2}+4v^7+29\,v^9+\dots
\end{equation}
The coefficient of $v^{2n-1}$ is $12n\,w_n$, so
\begin{equation}
w_2=\frac1{24},\quad w_3=\frac1{72},\quad w_4=\frac1{12},\quad
w_5=\frac{29}{60}.
\end{equation}

Now compare with explicit graphs. For $n\le5$, a forbidden cut has a side with $k$ nodes, $2\le k\le5$, and at least $(3k-3)/2$ lines among them, unless it shows a line returning to its own node. By Mantel's theorem, $k$ nodes without double lines or triangles have at most $k^2/4$ lines. This leaves $k=5$ with two nodes that share all three neighbours, and then two squares share two lines. The graphs listed for $n=5$ have no loops, double lines or triangles, and their squares share at most one line. They are irreducible. For $n\le4$ the side has at most four nodes, and the tetrahedron has no such side, since two of its nodes are cut by four lines. The hexagon and octagon with diameters and the cube have no triangles.

The tetrahedron has $4!$ symmetries and the $9j$ graph $2\cdot3!\cdot3!$, which use up $w_2$ and $w_3$. The octagon with diameters has $2\cdot8$ and the cube $2\cdot4!$, and their inverses add to $w_4$.

For ten nodes, a symmetry of $M$ keeps the diameters, which are the lines in two squares, and so acts on the decagon in $2\cdot10$ ways. For $R$ there are $2\cdot2\cdot5$. A symmetry of $L$ keeps the ladder, whose four symmetries each extend to the square in one way. $X$ has three independent exchanges: of the squares, of the lines $x_1y_1$ and $x_3y_3$, and of $c$ and $d$. These make 8. Therefore
\begin{equation}
\frac1{2\cdot10}+\frac1{2\cdot2\cdot5}+\frac14+\frac18+\frac1{10\cdot6\cdot2}
=\frac{29}{60}=w_5 .
\end{equation}
Every further graph would add positive weight. The counts are again $1,1,2,5$.

\textbf{Cost.} Open a cycle at two of its lines, $i$ and $j$. It falls into chains of $p$ and $q$ nodes, with $p+q=g$. Each chain is a coupling order. One elementary recoupling changes one intermediate spin, brings one $6j$ symbol, and takes one node off the path from $i$ to $j$. After $p-1$ and $q-1$ recouplings, $i$ and $j$ are coupled directly in both chains, to $x$ and $x'$. Orthogonality sets $x=x'$ and removes two nodes. Of the $g-2$ new labels, $g-3$ remain to be summed, and there are $g-2$ factors.

For a symbol that is the overlap of two coupling orders, the total follows by counting labels. Each order has $n$ nodes and $n-1$ intermediate spins. The orders of an irreducible symbol share no intermediate grouping, since that would be a two-line cut. A chain of $m$ recouplings from one to the other creates $m$ labels. The last order fixes $n-1$ of them and the rest are summed, so $\sigma=m-(n-1)$. Each recoupling gives one $6j$ symbol, hence
\begin{equation}
N_{6j}=m=n-1+\sigma .
\end{equation}

Your ring realises the Petersen graph in this way. Let one order add the ions in sequence, $((((12)3)4)5)6$. Let the other couple two diametral pairs and then add ions 4 and 1, $(((25)(36))4)1$. The ten nodes of these two orders form a graph without cycles shorter than five. Writing a label as the set of ions it couples, one chain of recouplings is
\begin{equation}
\begin{array}{ll}
\{1,2\}\to\{1,3\},&\{1,2,3\}\to\{1,3,4\},\\
\{1,2,3,4\}\to\{2,5\},&\{1,3,4\}\to\{2,4,5\},\\
\{1,3\}\to\{1,2,4,5\},&\{1,2,3,4,5\}\to\{3,6\},\\
\{1,2,4,5\}\to\{2,3,4,5,6\},&\{2,4,5\}\to\{2,3,5,6\} .
\end{array}
\end{equation}
It has eight factors. The labels $\{1,3\}$, $\{1,3,4\}$, $\{2,4,5\}$ and $\{1,2,4,5\}$ are summed, so $8=4+4$. This chain has one sum and one factor more than the surgery above, and both obey the same rule.

\section*{What each route assumes}

The first classification assumes the Fontet--Wormald theorem. The second assumes Wick's theorem for formal power series, Mantel's theorem, and the explicit list whose weights it adds.

The first cost argument assumes the basis change (\ref{flip}), the triangle rule (\ref{tri}), and a reduction in which every removed cycle has at least three lines. The second uses recoupling and orthogonality in place of the triangle rule. Its label count also assumes that the graph splits into two coupling trees. All five $15j$ graphs do. $M$ splits into two halves of its decagon. With prism nodes $u_k,v_k$, $k=0,\dots,4$, $R$ splits into the chains $v_0u_0u_1u_2u_3$ and $v_1v_2v_3v_4u_4$. $L$ splits into $p_2q_2q_1Q_1P_3$ and $p_3q_3Q_3P_1p_1$, and $X$ into $x_1x_2c\,y_2y_3$ and $x_3x_4d\,y_4y_1$. $P$ splits into the two orders just given.

Six spins can therefore produce every irreducible $15j$ symbol. For $S=1$ the number of coupled multiplets is the number of sets of six projections with sum 1, less the number with sum 2. In the model ring this is 315, which is the dimension of the matrix that carries one coupling order into another.